**Variance of log switching times in a disordered Avrami ferroelectric**

The program tests \(\mathrm{Var}(\ln t)=\mathrm{Var}(\ln\tau)+\pi^2/(6n^2)\), where \(t\) is the switching time of an element of polarization, \(\tau\) the Avrami time of its region and \(n\) the common Avrami exponent. It builds switching curves for Gaussian, uniform and two-group disorder at four exponents and asserts that their variances and means agree with the formulas; the largest variance error is 3.7e-14. It also asserts the logistic distribution and variance used to obtain \(\pi^2/6\), the general formula for a correlated pair of exponents and times, and the growth of the Lorentzian second moment with its cutoff. For the BaTiO3 example with \(n=2\), the disorder variance is 0.2500 and the total is 0.6612, so the Avrami spread supplies 62.2 % of it. A uniform sample with \(n=1.577\) is asserted to have the same total variance. Among the neglected effects, an even mix of \(n=1.5\) and \(n=2.5\) gives 0.7531, a time window from 10 ns to 10000 ns gives 0.6005, and a field change from electrode screening gives 0.6924. The time-stepped screening model is asserted to return the formula when the field change is zero.

## Program and output

```python
# Result under test: if regions switch as 1 - exp(-(t/tau)^n) with common n,
# the switched fraction P, read as the distribution of ln t, has
#     Var(ln t) = Var(ln tau) + pi^2 / (6 n^2).
# t: time; tau: Avrami time of a region; n: Avrami exponent;
# weight: share of switchable polarization carried by a region.
# Log times are measured from a reference time, which leaves variances unchanged.
import numpy as np
from scipy.integrate import quad, simpson
from scipy.constants import epsilon_0

GAMMA = np.euler_gamma


def switched_fraction(log_t, weight, log_tau, n):
    argument = np.exp(n * (log_t[:, None] - log_tau))
    return (-np.expm1(-argument)) @ weight


def curve_moments(log_t, fraction):
    """Mean and variance of ln t from the curve, by parts, within its window."""
    cdf = (fraction - fraction[0]) / (fraction[-1] - fraction[0])
    end = log_t[-1]
    mean = end - simpson(cdf, x=log_t)
    second = end**2 - 2 * simpson(log_t * cdf, x=log_t)
    return mean, second - mean**2


def added_variance(n):
    return np.pi**2 / (6 * n**2)


grid = np.linspace(-40, 14, 10801)
z, gauss_w = np.polynomial.hermite_e.hermegauss(40)
gauss_w = gauss_w / gauss_w.sum()
u_node, uniform_w = np.polynomial.legendre.leggauss(40)
uniform_w = uniform_w / 2

# Log ratio of two unit exponential variables: logistic distribution
for r in (-2.0, 0.0, 1.5):
    probability = quad(lambda u: np.exp(-u) * -np.expm1(-np.exp(r) * u),
                       0, np.inf)[0]
    assert abs(probability - 1 / (1 + np.exp(-r))) < 1e-8
logistic_variance = 2 * quad(
    lambda x: x**2 * np.exp(-x) / (1 + np.exp(-x))**2, 0, np.inf)[0]
k = np.arange(1, 200001)
series = 4 * np.sum((-1.0)**(k + 1) / k**2)
assert abs(logistic_variance - np.pi**2 / 3) < 1e-7
assert abs(series - logistic_variance) < 1e-7

# Main result for three kinds of disorder: (weights, log tau, mean, variance)
ensembles = {
    "Gaussian": (gauss_w, 0.5 * z, 0.0, 0.25),
    "uniform": (uniform_w, 1.5 * u_node, 0.0, 0.75),
    "two-group": (np.array([0.8, 0.2]), np.array([-0.5, 2.0]), 0.0, 1.0),
}
largest_error = 0.0
for weight, log_tau, mean_tau, var_tau in ensembles.values():
    for n in (1.0, 1.5, 2.0, 3.0):
        mean, variance = curve_moments(
            grid, switched_fraction(grid, weight, log_tau, n))
        error = abs(variance - var_tau - added_variance(n))
        largest_error = max(largest_error, error)
        assert error < 1e-6
        assert abs(mean - mean_tau + GAMMA / n) < 1e-6

# Exponent that varies between regions and is correlated with tau
pair_w = np.array([0.5, 0.5])
pair_tau = np.array([-0.4, 0.6])
pair_n = np.array([1.5, 2.5])
pair_variance = curve_moments(
    grid, switched_fraction(grid, pair_w, pair_tau, pair_n))[1]
pair_formula = (np.var(pair_tau - GAMMA / pair_n)
                + np.pi**2 / 6 * np.mean(1 / pair_n**2))
pair_simple_sum = np.var(pair_tau) + np.pi**2 / 6 * np.mean(1 / pair_n**2)
assert abs(pair_variance - pair_formula) < 1e-6
assert abs(pair_variance - pair_simple_sum) > 0.01

# Lorentzian disorder: second moment grows without limit with the cutoff
for cutoff in (100.0, 1000.0):
    moment = 2 * quad(lambda x: x**2 / (np.pi * (1 + x**2)),
                      0, cutoff, limit=300)[0]
    assert abs(moment - 2 / np.pi * (cutoff - np.arctan(cutoff))) < 1e-5

# Example: rough, round parameters for a polycrystalline BaTiO3 film
thickness_nm = 1000.0
voltage = 20.0
side_um = 20.0
polarization = 10.0          # uC/cm2
tau0_ns = 1.0
activation = 1.0             # MV/cm
relative_spread = 0.10
n = 2.0
field = voltage / thickness_nm * 10          # V/nm to MV/cm
ratio = activation / field
sigma = ratio * relative_spread
tau_ns = tau0_ns * np.exp(ratio)
log_tau = sigma * z
curve = switched_fraction(grid, gauss_w, log_tau, n)
mean, variance = curve_moments(grid, curve)
formula = sigma**2 + added_variance(n)
assert abs(variance - formula) < 1e-6
n_min = np.pi / np.sqrt(6 * variance)
uniform_sample = switched_fraction(grid, np.ones(1), np.zeros(1), n_min)
assert abs(curve_moments(grid, uniform_sample)[1] - variance) < 1e-6

# Neglected: independent spread of n between regions
n_low, n_high = 1.5, 2.5
mixed_variance = curve_moments(grid, switched_fraction(
    grid, np.tile(gauss_w, 2) / 2, np.tile(log_tau, 2),
    np.repeat([n_low, n_high], len(z))))[1]

# Neglected: finite time window, with the curve rescaled to run from 0 to 1
window_ns = np.array([10.0, 10000.0])
window = np.linspace(*np.log(window_ns / tau_ns), 4001)
window_curve = switched_fraction(window, gauss_w, log_tau, n)
window_variance = curve_moments(window, window_curve)[1]


# Neglected: internal field falls as polarization reverses
def feedback_variance(swing):
    """swing: total change of internal field divided by the mean field."""
    log_t = np.linspace(-12, 6, 3601)
    step = log_t[1] - log_t[0]
    region_ratio = ratio * (1 + relative_spread * z)

    def fraction_of(progress):
        return gauss_w @ (-np.expm1(-progress**n))

    def speed(fraction):
        return np.exp(ratio - region_ratio / (1 + swing * (0.5 - fraction)))

    progress = np.exp(log_t[0]) * speed(0.0)
    result = [fraction_of(progress)]
    for x in log_t[:-1]:
        first = np.exp(x) * speed(result[-1])
        trial = fraction_of(progress + step * first)
        second = np.exp(x + step) * speed(trial)
        progress = progress + step * (first + second) / 2
        result.append(fraction_of(progress))
    return curve_moments(log_t, np.array(result))[1]


# Tolerance covers the second-order error of the time stepping
assert abs(feedback_variance(0.0) - formula) < 1e-4
screening_nm = 0.01          # rough effective length per electrode
reversal = 2 * polarization * 1e-2           # C/m2
voltage_swing = reversal * 2 * screening_nm * 1e-9 / epsilon_0
swing = voltage_swing / voltage
screened_variance = feedback_variance(swing)

# Neglected: circuit, heat, leakage, breakdown (rough material values)
resistance = 50.0
permittivity = 500.0
area = (side_um * 1e-6)**2
capacitance = epsilon_0 * permittivity * area / (thickness_nm * 1e-9)
charging_ns = resistance * capacitance * 1e9
rate = np.max(np.gradient(curve, grid) / (np.exp(grid) * tau_ns * 1e-9))
current = reversal * area * rate
drop = current * resistance
heat_capacity = 3.0          # J/(cm3 K)
heating = 2 * polarization * field / heat_capacity
temperature, hot = 300.0, 350.0
heating_shift = ratio * heating / temperature
hot_variance = (sigma * temperature / hot)**2 + added_variance(n)
leakage = 1e-5               # A/cm2
leak_fraction = leakage * window_ns[1] * 1e-9 / (2 * polarization * 1e-6)
breakdown = 1.0              # MV/cm

print(f"Variance of log ratio, integral: {logistic_variance:.6f} (no unit)")
print(f"Largest error in 12 variance tests: {largest_error:.1e} (no unit)")
for exponent in (1.0, 2.0, 3.0):
    value = added_variance(exponent)
    print(f"Added variance, n={exponent:.0f}: {value:.4f} (no unit)")
print(f"Correlated n, tau: curve variance {pair_variance:.4f} (no unit)")
print(f"Correlated n, tau: simple sum {pair_simple_sum:.4f} (no unit)")
print(f"Film thickness: {thickness_nm:.0f} nm")
print(f"Applied voltage: {voltage:.0f} V")
print(f"Capacitor side: {side_um:.0f} um")
print(f"Remanent polarization: {polarization:.0f} uC/cm2")
print(f"Applied field: {field:.2f} MV/cm")
print(f"Mean activation field: {activation:.2f} MV/cm")
print(f"Relative spread of activation field: {100*relative_spread:.0f} %")
print(f"Merz prefactor time: {tau0_ns:.1f} ns")
print(f"Avrami exponent: {n:.1f} (no unit)")
print(f"Geometric mean of tau: {tau_ns:.1f} ns")
print(f"Geometric mean switching time: {tau_ns*np.exp(mean):.1f} ns")
print(f"Disorder standard deviation of ln tau: {sigma:.3f} (no unit)")
print(f"Disorder variance: {sigma**2:.4f} (no unit)")
print(f"Total variance from curve: {variance:.4f} (no unit)")
print(f"Total variance from formula: {formula:.4f} (no unit)")
print(f"Avrami share of variance: {100*added_variance(n)/formula:.1f} %")
print(f"Total standard deviation: {np.sqrt(variance):.3f} (no unit)")
print(f"Same, base-10 log: {np.sqrt(variance)/np.log(10):.3f} decades")
print(f"Disorder width overestimate: factor {np.sqrt(variance)/sigma:.3f}")
print(f"Smallest n allowed by total variance: {n_min:.3f} (no unit)")
print(f"Variance, half n={n_low}, half n={n_high}: {mixed_variance:.4f} (no unit)")
print(f"Window start: {window_ns[0]:.0f} ns")
print(f"Window end: {window_ns[1]:.0f} ns")
print(f"Switched before window: {100*window_curve[0]:.2f} %")
print(f"Variance seen in window: {window_variance:.4f} (no unit)")
print(f"Screening length per electrode: {screening_nm:.2f} nm")
print(f"Internal voltage change on reversal: {voltage_swing:.3f} V")
print(f"Internal field change: {100*swing:.2f} %")
print(f"Variance with field change: {screened_variance:.4f} (no unit)")
print(f"Series resistance: {resistance:.0f} ohm")
print(f"Relative permittivity: {permittivity:.0f} (no unit)")
print(f"Charging time: {charging_ns:.3f} ns")
print(f"Peak switching current: {current*1e3:.3f} mA")
print(f"Peak series voltage drop: {drop*1e3:.1f} mV")
print(f"Shift of ln tau from that drop: {ratio*drop/voltage:.4f} (no unit)")
print(f"Heat capacity: {heat_capacity:.1f} J/(cm3 K)")
print(f"Self-heating, no heat loss: {heating:.2f} K")
print(f"Size of ln tau shift by heating: {heating_shift:.4f} (no unit)")
print(f"Reference temperature: {temperature:.0f} K")
print(f"Total variance at {hot:.0f} K: {hot_variance:.4f} (no unit)")
print(f"Leakage current density: {leakage:.0e} A/cm2")
print(f"Leaked over switched charge in window: {leak_fraction:.1e} (no unit)")
print(f"Rough breakdown field: {breakdown:.1f} MV/cm")
print(f"Applied over breakdown field: {field/breakdown:.2f} (no unit)")
print("verified")
```

Output:

```
Variance of log ratio, integral: 3.289868 (no unit)
Largest error in 12 variance tests: 3.7e-14 (no unit)
Added variance, n=1: 1.6449 (no unit)
Added variance, n=2: 0.4112 (no unit)
Added variance, n=3: 0.1828 (no unit)
Correlated n, tau: curve variance 0.8300 (no unit)
Correlated n, tau: simple sum 0.7471 (no unit)
Film thickness: 1000 nm
Applied voltage: 20 V
Capacitor side: 20 um
Remanent polarization: 10 uC/cm2
Applied field: 0.20 MV/cm
Mean activation field: 1.00 MV/cm
Relative spread of activation field: 10 %
Merz prefactor time: 1.0 ns
Avrami exponent: 2.0 (no unit)
Geometric mean of tau: 148.4 ns
Geometric mean switching time: 111.2 ns
Disorder standard deviation of ln tau: 0.500 (no unit)
Disorder variance: 0.2500 (no unit)
Total variance from curve: 0.6612 (no unit)
Total variance from formula: 0.6612 (no unit)
Avrami share of variance: 62.2 %
Total standard deviation: 0.813 (no unit)
Same, base-10 log: 0.353 decades
Disorder width overestimate: factor 1.626
Smallest n allowed by total variance: 1.577 (no unit)
Variance, half n=1.5, half n=2.5: 0.7531 (no unit)
Window start: 10 ns
Window end: 10000 ns
Switched before window: 0.74 %
Variance seen in window: 0.6005 (no unit)
Screening length per electrode: 0.01 nm
Internal voltage change on reversal: 0.452 V
Internal field change: 2.26 %
Variance with field change: 0.6924 (no unit)
Series resistance: 50 ohm
Relative permittivity: 500 (no unit)
Charging time: 0.089 ns
Peak switching current: 0.430 mA
Peak series voltage drop: 21.5 mV
Shift of ln tau from that drop: 0.0054 (no unit)
Heat capacity: 3.0 J/(cm3 K)
Self-heating, no heat loss: 1.33 K
Size of ln tau shift by heating: 0.0222 (no unit)
Reference temperature: 300 K
Total variance at 350 K: 0.5949 (no unit)
Leakage current density: 1e-05 A/cm2
Leaked over switched charge in window: 5.0e-06 (no unit)
Rough breakdown field: 1.0 MV/cm
Applied over breakdown field: 0.20 (no unit)
verified
```
